# Do the transmissions of successive incoherent channel segments multiply?

**Question**

I am modelling an n-type quantum-well channel 200 nm long. I divide it into two identical 100 nm segments, and each on its own passes half of the carriers injected into it. Scattering in one segment knows nothing of scattering in the other, so I multiplied the probabilities and took one quarter for the whole channel. The resistance I get this way grows exponentially with length, where I expected Ohm's law. Is the multiplication wrong, even though the segments are independent? If so, what replaces it, and is there a situation in which one quarter is right?

**Answer**

The multiplication answers a different question. The product $\tfrac12\cdot\tfrac12$ is the probability that a carrier passes the first segment and then passes the second at its first attempt. A carrier that fails at the second segment has not disappeared. It is sent back into the first segment, which may turn it round again and give it another attempt. Independence of the scattering events does not remove these later attempts. With them included, the two segments transmit one third.

**Counting the attempts**

Let $T_i$ be the fraction of the flux entering segment $i$ that leaves at its far end, and $R_i=1-T_i$ the fraction that leaves where it entered. I assume that:

- carriers are neither lost nor created;
- each segment transmits equally in both directions;
- interference between different paths averages out;
- a carrier re-entering a segment has the same chance of passing as a fresh one.

A carrier that crosses the junction once and reaches the drain contributes $T_1T_2$. One that crosses it three times passes segment 1, is reflected by segment 2, is reflected by segment 1 and passes segment 2, which contributes $T_1R_2R_1T_2$. Each further round trip supplies another factor $R_1R_2$. These histories exclude one another, so their probabilities add:

$$T=T_1T_2\left[1+R_1R_2+(R_1R_2)^2+\dots\right]=\frac{T_1T_2}{1-R_1R_2}.$$

The geometric series converges when $R_1R_2<1$, that is, unless both segments are perfect reflectors. For two halves,

$$T=\frac{1/4}{1-1/4}=\frac13 .$$

The partial sums are 0.2500, 0.3125, 0.3281 and 0.3320. Your quarter is the first term.

A flux balance gives the same result without a series. Inject unit flux from the source and none from the drain. At the junction let $F$ be the total flux towards the drain and $B$ the total flux towards the source. Then

$$F=T_1+R_1B,\qquad B=R_2F,\qquad T=T_2F.$$

Substituting the second equation into the first gives $F(1-R_1R_2)=T_1$, and the third then gives the formula above. For two halves $F=2/3$: more than half of the injected flux moves forward at the junction, because some carriers are counted there more than once.

A random walk tests this from the definition of transmission. Each of 400,000 carriers flew straight for exponentially distributed distances and reversed after each flight. The segment length equalled the mean flight distance, which makes each segment transmit one half, as derived below. The fraction reaching the drain was 0.3334. The fraction arriving after one junction crossing was 0.2504, and after three crossings 0.0622, against the expected $1/4$ and $1/16$. The statistical standard error is below 0.001.

**What adds instead**

Write out the denominator:

$$1-R_1R_2=1-(1-T_1)(1-T_2)=T_1+T_2-T_1T_2 .$$

Hence

$$\frac1T=\frac{T_1+T_2-T_1T_2}{T_1T_2}=\frac1{T_2}+\frac1{T_1}-1 .$$

Subtracting 1 from both sides gives

$$\frac{1-T}{T}=\frac{1-T_1}{T_1}+\frac{1-T_2}{T_2}.$$

The ratio of reflected to transmitted flux is therefore additive. The combined pair can be treated as one segment and joined to a third, so the rule extends to any number of segments. A half has ratio 1, and $N$ halves have ratio $N$:

$$T_N=\frac1{N+1},\qquad\text{not}\qquad 2^{-N}.$$

For ten halves this is 0.0909, while the product is 0.00098.

Two limits show when the difference matters. The error of the product is

$$T-T_1T_2=T_1T_2\,\frac{R_1R_2}{1-R_1R_2}.$$

If both segments are nearly ballistic, this is approximately $R_1R_2$, of second order in small quantities, and multiplying does little harm. If both transmissions are small, the term $T_1T_2$ in $T_1+T_2-T_1T_2$ is negligible and $T\approx T_1T_2/(T_1+T_2)$. The product is then too small by the factor $T_1+T_2$.

**A uniform channel**

Let $\lambda$ be the mean distance a carrier travels along the channel before its direction is reversed. In a slice $dx$ a fraction $dx/\lambda$ of each flux is turned round. Let $J_+$ and $J_-$ be the fluxes towards drain and source, both counted positive. The forward flux loses $J_+dx/\lambda$ and gains $J_-dx/\lambda$:

$$\frac{dJ_+}{dx}=-\frac{J_+-J_-}{\lambda}.$$

The backward flux travels towards smaller $x$, so its balance reads $-dJ_-/dx=(J_+-J_-)/\lambda$. Both fluxes therefore have the same derivative, and the net flux $J=J_+-J_-$ is constant, as conservation requires. Integration gives $J_+(x)=J_+(0)-Jx/\lambda$. Nothing enters from the drain, so $J_-(L)=0$ and $J_+(L)=J$. Thus

$$J=J_+(0)-\frac{JL}{\lambda},\qquad T=\frac{J}{J_+(0)}=\frac{\lambda}{\lambda+L}.$$

Here $(1-T)/T=L/\lambda$, which is additive because lengths are additive. A segment with $L=\lambda$ transmits one half, and a channel with $L=2\lambda$ one third.

Multiplication would be right if scattered carriers were removed. The gain term would then be absent, $dJ_+/dx=-J_+/\lambda$, and $T=e^{-L/\lambda}$, whose values for successive lengths do multiply. That is the law of an absorbed beam. Channel scattering turns carriers back but does not destroy them.

**From transmission to resistance**

A forward-moving one-dimensional mode has $2\,dk/2\pi$ states per unit length in the interval $dk$, with the factor 2 for spin. Their speed is $v=(1/\hbar)\,dE/dk$, so they carry a particle flux $2\,dE/h$ when filled. The source fills them with probability $f_S$, the drain fills the opposite ones with $f_D$, and a fraction $T$ gets through. The net current per mode is $(2q/h)\int T(f_S-f_D)\,dE$, where $q$ is the elementary charge.

In a two-dimensional channel of width $W$, the modes at energy $E$ have transverse wave numbers between $-k$ and $k$, spaced by $2\pi/W$. Their number is $2k/(2\pi/W)=kW/\pi$. For a small voltage $V$, $f_S-f_D\approx qV(-\partial f/\partial E)$. If $T$ does not depend on energy, the resistance times width is

$$R=\frac{R_b}{T},\qquad R_b=\frac{h}{2q^2}\,\frac1{\bar M},\qquad \bar M=\int\frac{k}{\pi}\left(-\frac{\partial f}{\partial E}\right)dE .$$

$R_b$ is the resistance left when nothing scatters. Inserting the additive rule,

$$R=R_b\left[1+\sum_i\frac{1-T_i}{T_i}\right].$$

The ballistic term enters once for the whole channel, and each segment adds its scattering term. For a uniform channel $R=R_b(1+L/\lambda)$: a constant plus Ohm's law. Your exponential came from the product.

**Numbers for your channel**

I take round values in the regime of an In$_{0.53}$Ga$_{0.47}$As quantum well: mass $m=0.043\,m_0$, sheet density $n=10^{12}$ cm$^{-2}$, 300 K, $\lambda=100$ nm and a bias of 5 mV. They are rough values, not a fit to a device.

For one parabolic subband the density of states is the constant $m/\pi\hbar^2$. Integrating it with the Fermi function gives

$$n=\frac{mk_BT_e}{\pi\hbar^2}\ln\left(1+e^{\mu/k_BT_e}\right),$$

where $T_e$ is the temperature and $\mu$ the Fermi level measured from the subband edge. The result is $\mu=0.0525$ eV, about twice the thermal energy, so Fermi-Dirac statistics are needed. The mode density is $\bar M=71.2$ per µm, and dividing $h/2q^2$ by it gives $R_b=181.4$ Ω µm. Then:

- one segment alone: $181.4/(1/2)=362.7$ Ω µm;
- both segments: $181.4/(1/3)=544.1$ Ω µm;
- both segments by the product: $181.4/(1/4)=725.5$ Ω µm.

(The last digits come from the unrounded $R_b$.) The product overestimates the resistance by one third of the correct value. The current at 5 mV is $5\ \text{mV}/544.1\ \Omega\,\mu\text{m}=9.19$ µA/µm.

The mean free path can be translated into a mobility. For $L\gg\lambda$ the resistance is $R_bL/\lambda$, so the sheet conductivity is $\lambda/R_b$. Setting it equal to $qn\mu_n$ gives

$$\mu_n=\frac{\lambda}{qnR_b}\approx3440\ \text{cm}^2/\text{Vs}.$$

**When one quarter does appear**

Suppose you build the segments as two separate devices and wire them together through a large contact. The contact absorbs every arriving carrier and re-emits carriers equally in both directions. Let the source have occupation 1, the drain 0 and the middle contact $f_m$. No net current flows into the middle contact, so

$$T_1(1-f_m)=T_2f_m,\qquad f_m=\frac{T_1}{T_1+T_2}.$$

The transmitted flux is

$$T_{\rm res}=T_2f_m=\frac{T_1T_2}{T_1+T_2},\qquad \frac1{T_{\rm res}}=\frac1{T_1}+\frac1{T_2}.$$

Two halves now give one quarter, and the resistance is $2R_b+2R_b=4R_b$, because each device brings its own ballistic term. The agreement with the product is a coincidence: the two expressions are equal when $T_1+T_2=1$. Take 0.8 and 0.5 instead. The continuous channel gives 0.4444, the product 0.4000 and the middle contact 0.3077. The random walk, with segment lengths $\lambda/4$ and $\lambda$, gave 0.4453 for the continuous channel and 0.3079 when carriers were re-emitted at random from the junction.

**What "incoherent" is doing**

For waves in a single mode, amplitudes add before squaring. Each round trip between the segments multiplies the amplitude by $ae^{i\theta}$, with $a=\sqrt{R_1R_2}$ and $\theta$ the phase collected on the trip. Summing the round trips gives

$$T(\theta)=T_1T_2\left|\sum_{n=0}^\infty a^ne^{in\theta}\right|^2=\frac{T_1T_2}{|1-ae^{i\theta}|^2}.$$

For two halves $a=1/2$, and $T$ ranges from $\tfrac14/(\tfrac32)^2=1/9$ to $\tfrac14/(\tfrac12)^2=1$. Now average over a uniformly distributed phase. Products of different powers $n\ne n'$ carry $e^{i(n-n')\theta}$ and vanish, leaving

$$\langle T\rangle=T_1T_2\sum_n a^{2n}=\frac{T_1T_2}{1-R_1R_2}.$$

This is the incoherent formula again. The product also has a place here, as the geometric mean. Since $\ln(1-ae^{i\theta})=-\sum_{n\ge1}a^ne^{in\theta}/n$ averages to zero, $\langle\ln T\rangle=\ln(T_1T_2)$. For two halves the arithmetic mean is $1/3$ and the geometric mean $1/4$. A mean current follows the arithmetic one.

With three coherent segments in one mode, phase averaging no longer reproduces the incoherent law. For halves, the first pair has $T_{12}=\tfrac14/(\tfrac54-\cos\theta)$. Averaging over the second phase joins it to the third segment by the two-segment formula:

$$\frac{\tfrac12T_{12}}{1-\tfrac12(1-T_{12})}=\frac{T_{12}}{1+T_{12}}=\frac{1/4}{\tfrac32-\cos\theta}.$$

The mean of $1/(A-\cos\theta)$ is $1/\sqrt{A^2-1}$ for $A>1$; this is the average found above, rewritten with $A=(1+a^2)/2a$. The result is $\tfrac14/\sqrt{5/4}=1/\sqrt{20}=0.2236$, below the incoherent $1/4$. In a single mode, loss of coherence is therefore a real condition for the chain rule.

For a single pair, a spread of energies can do the phase averaging. Consider two point scatterers a distance $d$ apart, each transmitting one half at every energy, and carriers at normal incidence. The phase is $\theta=2kd$ plus a constant. It changes by $2d\,k_BT_e/\hbar v$ when the energy changes by $k_BT_e$. With the thermally averaged speed, $\hbar v/k_BT_e=17.3$ nm at 300 K, so for $d=100$ nm the change is $200/17.3\approx12$ radians, nearly two full turns. Thermal averaging should remove the interference, and in this model it does: for 21 spacings from 95 to 105 nm the transmission stays at 0.3333. At 4 K, with the density held fixed, it varies from 0.113 to 0.894 over the same spacings. Thermal averaging is still only an average over phases, not a loss of coherence. With a third such scatterer the same model at 300 K gives 0.2235 for spacings of 100 and 137 nm, and 0.3000 when both spacings are 100 nm and the two phases are locked together. Neither is the incoherent $1/4$. A single-mode channel therefore needs the wave calculation whenever carriers stay coherent across several scatterers, warm or cold. At room temperature inelastic scattering by phonons can destroy that coherence; I assume that it does so here.

Your channel has many modes. At a width of 1 µm its conductance is about $71.2/3\approx24$ in units of $2q^2/h$. If scattering mixes the modes, coherent corrections should amount to at most about one such unit, or 4%. I assume this here and have not derived it.

**How far the other assumptions can be trusted**

Re-entering carriers are not quite like fresh ones. With isotropic scattering in two dimensions and the segment length adjusted so that one segment transmits one half, two segments transmit 0.3375. That is 1.2% above $1/3$. This calculation keeps track of the carriers' directions, which the formula ignores.

Energy has a similar effect. If $\lambda$ grows as $\sqrt E$ and carriers keep their energy, two segments that each transmit one half on average transmit 0.3366. At each energy the pair transmits $T/(2-T)$, where $T$ belongs to one segment. This function curves upwards, so its average exceeds its value at the average $T=1/2$, which is $1/3$. If scattering at the junction restored the injected energy distribution, the result would return to $1/3$.

The band model affects $R_b$ more than the composition rule. A rough nonparabolicity of 1.2 eV$^{-1}$ raises $R_b$ by 2.5% at fixed density if energies are counted from the subband edge. In a 10 nm well the lowest subband already lies about 0.05 eV above the bulk band edge, and counting from the bulk edge makes the shift about 4.5 to 5%. In a well 10 nm wide with 0.5 eV barriers, a parabolic band with the same mass in well and barrier puts the second subband 0.156 eV above the first, holding 0.8% of the carriers. Nonparabolicity and a heavier barrier mass lower the spacing to roughly 0.13 eV and raise the share to roughly 2%. If the 5 mV is split evenly, with the source Fermi level raised and the drain Fermi level lowered by 2.5 meV relative to the subband edge, the departure of the current from linear response is below 0.01%. An uneven split adds a correction of first order in the bias, because the mean Fermi level then shifts as well; with the whole 5 mV taken at the drain, the current falls about 2.8% below linear response.

**Beside a real transistor**

A mobility of about 3400 cm²/Vs is reasonable for an InGaAs channel close to a gate insulator. Good wells with remote doping can reach roughly 10,000 cm²/Vs at room temperature, and their mean free path is correspondingly longer. The density used here is modest; a strongly switched-on channel holds several times more carriers and has a lower $R_b$.

Two omissions matter more than the percent-level corrections. The first is the resistance of the metal contacts and access regions. If it totals 200 Ω µm, an illustrative value, the device shows $544+200=744$ Ω µm, close to the 725 Ω µm of the product rule. A single measured resistance could thus seem to confirm the wrong rule. A series of lengths separates them, provided density, mobility and contacts are the same in all devices: the correct resistance grows linearly with $L$ if $\lambda$ does not depend on energy, and nearly linearly if $\lambda\propto\sqrt E$, whereas the product rule gives exponential growth.

The second is drain bias. At a few tenths of a volt, carriers lose energy on the way to the drain and may be unable to climb back to the source. In the extreme case where everything that passes your first segment is collected, the second acts as if $T_2=1$, and the formula gives $T=T_1=1/2$. The one third belongs to small bias. Between these cases the transmission depends on where along the channel return becomes impossible, and it has to be calculated from the potential and the energy loss. The remaining figures are in the numerical output below.

## Computed values

```
Walk, one segment T: 0.4995
Walk, two halves T: 0.3334
Walk, crossed junction once: 0.2504
Walk, crossed junction 3 times: 0.0622
Series, 1 term(s): 0.25000
Series, 2 term(s): 0.31250
Series, 3 term(s): 0.32812
Series, 4 term(s): 0.33203
Formula, two halves: 0.3333
2 halves: network 0.3333, product 0.25000
3 halves: network 0.2500, product 0.12500
5 halves: network 0.1667, product 0.03125
10 halves: network 0.0909, product 0.00098
0.8 and 0.5: formula: 0.4444
0.8 and 0.5: walk: 0.4453
0.8 and 0.5: product: 0.4000
0.8 and 0.5: reservoir formula: 0.3077
0.8 and 0.5: reservoir walk: 0.3079
Coherent pair, lowest T: 0.1111
Coherent pair, highest T: 1.0000
Coherent pair, arithmetic mean: 0.3333
Coherent pair, geometric mean: 0.2500
Coherent three, arithmetic mean: 0.2236
Mass: 0.043 m0
Sheet density: 1.0e+12 cm^-2
Temperature: 300 K
Mean free path: 100 nm
Segment length: 100 nm
Bias: 5.0 mV
Fermi level above subband: 0.0525 eV
Modes per width: 71.2 per um
Ballistic resistance Rb: 181.4 ohm um
Long-channel mobility: 3441 cm2/Vs
One segment: resistance: 362.7 ohm um
Two segments: resistance: 544.1 ohm um
Two segments: product rule: 725.5 ohm um
Current per width: 9.19 uA/um
Thermal length: 17.3 nm
Coherent pair at 300 K, T range: 0.3333 to 0.3333
Coherent pair at 4 K, T range: 0.113 to 0.894
Two halves with angle memory: 0.3375
Two halves, mfp ~ sqrt(energy): 0.3366
Nonparabolicity used: 1.2 1/eV
Its change of Rb: 2.50 %
Well: 10 nm wide, barrier 0.5 eV
Second subband above first: 0.156 eV
Second subband share: 0.83 %
Nonlinearity at the bias: -0.006 %
Coherent correction scale, 1 um: 4.2 %
```
